# Appendix A. A wrong Hong–Ou–Mandel probability from a dropped splitter phase, and its correction

## A.1 Premises and conventions

Two identical, non-interacting particles occupy two ports, $a$ and $b$. For atoms in a double well the ports are the two wells, both before and after the splitting. The remaining one-particle degrees of freedom, internal state and wave packet, are described by an orthonormal basis with label $\mu$. The splitter is linear and lossless, and its amplitudes do not depend on $\mu$. The detectors count the particles in each port without resolving $\mu$.

With $\eta=+1$ for bosons and $\eta=-1$ for fermions, the operators obey

$$a_\mu a_\nu^\dagger-\eta\,a_\nu^\dagger a_\mu=b_\mu b_\nu^\dagger-\eta\,b_\nu^\dagger b_\mu=\delta_{\mu\nu}, \tag{A1}$$

and all other pairs commute for bosons and anticommute for fermions. The input state has one particle in each port:

$$|D\rangle=\sum_{\mu\nu}c_{\mu\nu}\,a_\mu^\dagger b_\nu^\dagger|0\rangle,\qquad \sum_{\mu\nu}|c_{\mu\nu}|^2=1 . \tag{A2}$$

We define its exchange overlap as

$$X=\sum_{\mu\nu}c_{\mu\nu}^*\,c_{\nu\mu}. \tag{A3}$$

This is the expectation value of the operator that swaps the two labels. That operator is Hermitian and its square is the identity, so $X$ is real and lies between $-1$ and $1$. For a product $c_{\mu\nu}=\varphi_\mu\chi_\nu$ of normalised states the sum factorises into $X=|S|^2$, where $S=\langle\varphi|\chi\rangle$ is the overlap of the internal and wave-packet states together.

For two spin-1/2 particles, let $c_{\mu\nu}$ be a singlet or triplet spin state multiplied by a product of two wave packets with overlap $S_0$. The swap leaves a triplet unchanged and reverses the sign of the singlet, so

$$X_{\rm trip}=+|S_0|^2,\qquad X_{\rm sing}=-|S_0|^2 . \tag{A4}$$

The splitter leaves the vacuum unchanged and replaces each creation operator according to

$$a_\mu^\dagger\to r\,a_\mu^\dagger+t\,b_\mu^\dagger,\qquad b_\mu^\dagger\to t'a_\mu^\dagger+r'b_\mu^\dagger,\qquad M=\begin{pmatrix}r&t'\\ t&r'\end{pmatrix}. \tag{A5}$$

Reflection means keeping the port label, and transmission means changing it. The probabilities are $|r|^2=|r'|^2=R$ and $|t|^2=|t'|^2=T$, with $R+T=1$. Wherever phases are discussed, both $R$ and $T$ are taken to be nonzero.

Substituting (A5) into (A2) produces the direct term $|D\rangle$ and three further vectors:

$$|E\rangle=\sum_{\mu\nu}c_{\mu\nu}b_\mu^\dagger a_\nu^\dagger|0\rangle,\quad |A\rangle=\sum_{\mu\nu}c_{\mu\nu}a_\mu^\dagger a_\nu^\dagger|0\rangle,\quad |B\rangle=\sum_{\mu\nu}c_{\mu\nu}b_\mu^\dagger b_\nu^\dagger|0\rangle .$$

In $|E\rangle$ the particles have exchanged ports, and reordering gives $|E\rangle=\eta\sum_{\mu\nu} c_{\nu\mu}a_\mu^\dagger b_\nu^\dagger|0\rangle$. In $|A\rangle$ and $|B\rangle$ they share a port. From (A1),

$$\langle0|a_\lambda a_\kappa a_\mu^\dagger a_\nu^\dagger|0\rangle=\delta_{\kappa\mu}\delta_{\lambda\nu}+\eta\,\delta_{\kappa\nu}\delta_{\lambda\mu},$$

and the scalar products are therefore

$$\langle D|D\rangle=\langle E|E\rangle=1,\qquad \langle D|E\rangle=\eta X,\qquad \langle A|A\rangle=\langle B|B\rangle=1+\eta X . \tag{A6}$$

Vectors with different port occupations are orthogonal. The coincidence probability $P$ is the squared norm of the part of the output that has one particle in each port.

## A.2 The wrong attempt

**The argument of this section is wrong, and so is its result.** Its equations are labelled W, and its results carry a tilde.

The splitter is specified by the probabilities $R$ and $T$, so the attempt takes their positive square roots as the amplitudes:

$$r=r'=\sqrt R,\qquad t=t'=\sqrt T . \tag{W1}$$

Substitution into the input state gives

$$|\tilde\Psi\rangle=R\,|D\rangle+T\,|E\rangle+\sqrt{RT}\,\big(|A\rangle+|B\rangle\big). \tag{W2}$$

A coincidence arises when both particles are reflected or both are transmitted. By (A6), the squared norm of $R|D\rangle+T|E\rangle$ is

$$\tilde P=R^2+T^2+2\eta RT\,X\qquad\text{(wrong)}. \tag{W3}$$

At a balanced splitter, $R=T=1/2$, this becomes

$$\tilde P=\tfrac12(1+\eta X)\qquad\text{(wrong)}. \tag{W4}$$

According to (W4), two bosons in the same internal and wave-packet state leave by different ports with certainty. For two fermions with identical wave packets it predicts no coincidences in a triplet and a coincidence in every run in the singlet.

## A.3 The symptom

The probabilities of the three possible outcomes do not add up to one. Equation (W2) assigns the probability $RT(1+\eta X)$ to finding both particles in $a$, and the same to finding both in $b$. Adding these to (W3) gives

$$\tilde N=\langle\tilde\Psi|\tilde\Psi\rangle=(R+T)^2+4\eta RT\,X=1+4\eta RT\,X . \tag{A7}$$

For fermions with identical wave packets at a balanced splitter, the total is 2 in the singlet and 0 in a triplet. A lossless device would thus double the probability in one case and annihilate the state in the other.

The triplet failure can be seen in one line. For two fermions with the same label $\mu$, which we suppress, $(a^\dagger)^2=(b^\dagger)^2=0$, and (W1) gives

$$\big(\sqrt R\,a^\dagger+\sqrt T\,b^\dagger\big)\big(\sqrt T\,a^\dagger+\sqrt R\,b^\dagger\big)|0\rangle=(R-T)\,a^\dagger b^\dagger|0\rangle .$$

The Pauli principle forbids these two fermions to share a port, so conservation of probability requires $P=1$ for every $R$. The attempt gives $(R-T)^2$ instead.

Dividing by the norm does not repair the result. At $R=T$ the quotient $\tilde P/\tilde N$ equals $1/2$ for every state with $\eta X\neq-1$, and it is undefined for the two fermions just considered.

Two other checks fail to reveal the fault. A single particle entering one port leaves with the correct probabilities $R$ and $T$. A pair with $X=0$ has $\tilde P=R^2+T^2$ and $\tilde N=1$, as for independent particles. Neither check involves interference between the two inputs.

## A.4 The faulty line

The faulty line is (W1); the steps after it follow from it correctly. A lossless splitter preserves the norm of every superposition of its inputs, which means $M^\dagger M=1$. The diagonal elements of this condition give $R+T=1$. The off-diagonal element requires the two columns of $M$ to be orthogonal:

$$r^*t'+t^*r'=0 . \tag{A8}$$

With (W1) the left side is $2\sqrt{RT}$. The attempt therefore maps two orthogonal input modes onto output modes that overlap, and at $R=T$ onto the same mode.

Multiplying (A8) by $t\,r'^*$ gives

$$(rr')^*\,tt'=-RT,\qquad\text{that is,}\qquad \Phi\equiv\arg(tt')-\arg(rr')=\pi \pmod{2\pi}. \tag{A9}$$

The phase $\Phi$ does not depend on the phase conventions of the ports. Redefining the phase of an input or output mode multiplies one column or one row of $M$ by a phase factor. Each row and each column contains one factor of $rr'$ and one factor of $tt'$, so both products change alike. The choice (W1) has $\Phi=0$ and cannot be reached from a unitary matrix by such a redefinition. Real amplitudes are allowed if a sign is kept, as in $r=-r'=\sqrt R$ and $t=t'=\sqrt T$. A symmetric splitter, with $r=r'$ and $t=t'$, must have $t/r=\pm i\sqrt{T/R}$.

In the double well this phase follows from the dynamics. We take one mode per well along the tunnelling axis and equal well energies, set to zero. A tunnel coupling $J>0$ acts for a time $\tau$:

$$H=-J\sum_\mu\big(a_\mu^\dagger b_\mu+b_\mu^\dagger a_\mu\big),\qquad \theta=\frac{J\tau}{\hbar}. \tag{A10}$$

The even and odd modes $(a_\mu^\dagger\pm b_\mu^\dagger)/\sqrt2$ have energies $\mp J$, so under $e^{-iH\tau/\hbar}$ they acquire the factors $e^{\pm i\theta}$. Transforming back to the wells gives

$$M=\begin{pmatrix}\cos\theta&i\sin\theta\\ i\sin\theta&\cos\theta\end{pmatrix},\qquad R=\cos^2\theta,\qquad T=\sin^2\theta . \tag{A11}$$

Each transmission carries a factor $i$, and the two transmissions in $|E\rangle$ supply $i^2=-1$. The matrix of (W1) instead multiplies the even and odd modes by $\sqrt R\pm\sqrt T$, changing their norms where the true evolution changes their phases.

## A.5 The mended derivation

With the complex amplitudes of (A5) retained, the output state is

$$|\Psi\rangle=rr'\,|D\rangle+tt'\,|E\rangle+rt'\,|A\rangle+tr'\,|B\rangle . \tag{A12}$$

By (A6), the coincidence probability and the probabilities of double occupation are

$$P=R^2+T^2+2\eta RT\,X\cos\Phi,\qquad P_{aa}=P_{bb}=RT\,(1+\eta X). \tag{A13}$$

Their sum is $1+2\eta RT\,X(1+\cos\Phi)$. The value $\Phi=\pi$ required by (A9) makes it equal to one for every input state, which removes the symptom. The coincidence probability is then

$$\boxed{P=R^2+T^2-2\eta RT\,X} \tag{A14}$$

under the premises of Section A.1. For a product input, $X=|S|^2$, and

$$P=R^2+T^2\mp2RT\,|S|^2,\qquad P\big|_{R=T}=\tfrac12\big(1\mp|S|^2\big), \tag{A15}$$

with the upper sign for bosons. At a balanced splitter and $|S|=1$, bosons give no coincidences and fermions give $P=1$, as the Pauli principle demands.

A singlet with $S_0\neq0$ has negative $X$, which cannot be written as $|S|^2$, so it needs the form (A14). Inserting (A4), $\eta=-1$ and $4RT=\sin^2 2\theta$ gives, for fermions in the double well,

$$P_{\rm trip}=1-\tfrac12\big(1-|S_0|^2\big)\sin^22\theta,\qquad P_{\rm sing}=1-\tfrac12\big(1+|S_0|^2\big)\sin^22\theta . \tag{A16}$$

The fermionic singlet thus follows the bosonic branch of (A15), with $S_0$ in place of $S$.

For identical wave packets, (A16) can be checked without using splitter amplitudes. Define the singlet and a doubly occupied state by

$$|s\rangle=\frac{a_\uparrow^\dagger b_\downarrow^\dagger-a_\downarrow^\dagger b_\uparrow^\dagger}{\sqrt2}|0\rangle,\qquad |d\rangle=\frac{a_\uparrow^\dagger a_\downarrow^\dagger+b_\uparrow^\dagger b_\downarrow^\dagger}{\sqrt2}|0\rangle .$$

Applying (A10) gives $H|s\rangle=-2J|d\rangle$ and $H|d\rangle=-2J|s\rangle$. The singlet therefore evolves into $\cos2\theta\,|s\rangle+i\sin2\theta\,|d\rangle$, and $P_{\rm sing}=\cos^22\theta$. The same Hamiltonian annihilates all three triplet states, so $P_{\rm trip}=1$. Both results agree with (A16) at $|S_0|=1$.

## A.6 Size of the error for two lithium-6 atoms

Subtracting (A14) from (W3) gives

$$\tilde P-P=4\eta RT\,X=\eta X\sin^22\theta=\tilde N-1 . \tag{A17}$$

The error in the coincidence probability equals the whole defect of the norm, because the double occupations in (A13) do not depend on $\Phi$. Its magnitude is largest at the balanced splitter, where it equals $|X|$.

A $^6$Li atom consists of three protons, three neutrons and three electrons, an odd number of fermions, so $\eta=-1$. In the model, two internal states serve as $\uparrow$ and $\downarrow$, both experience the same potential, and the atoms do not interact. We assume a tunnel coupling $J/h$ of 100 Hz. The splitter is first balanced at $\theta=\pi/4$, after a time $\tau=h/(8J)$ of 1.25 ms.

The potential is taken to be separable, with a harmonic confinement of angular frequency $\omega$ along a transverse axis $z$, common to both wells. One atom starts in the transverse ground state

$$f(z)=(\pi\ell^2)^{-1/4}\,e^{-z^2/2\ell^2},\qquad \ell=\sqrt{\hbar/m\omega},$$

and the other in the displaced packet $f(z-z_0)$. Along the third axis they have the same state. The Gaussian overlap integral gives

$$S_0=\int_{-\infty}^{\infty} f(z)f(z-z_0)\,dz=e^{-z_0^2/4\ell^2}. \tag{A18}$$

The transverse motion commutes with (A10) and applies the same unitary operator to both packets, so it changes neither their overlap nor the well occupations.

We take a mass $m$ of 6.015 amu, an assumed trap frequency $\omega/2\pi$ of 10 kHz and an assumed displacement $z_0$ of 200 nm. Then $\ell$ is 410 nm and $|S_0|^2$ is 0.888. The table lists the model's results at the balanced time and at a shorter time of 0.5 ms, for which $R$ is 0.905 and $T$ is 0.095.

| Spin state | $\tau$ (ms) | Correct $P$ | Wrong $\tilde P$ | Error $\tilde P-P$ | Wrong total $\tilde N$ |
|---|---|---|---|---|---|
| Triplet | 0.5 | 0.981 | 0.674 | -0.307 | 0.693 |
| Singlet | 0.5 | 0.674 | 0.981 | 0.307 | 1.307 |
| Triplet | 1.25 | 0.944 | 0.056 | -0.888 | 0.112 |
| Singlet | 1.25 | 0.056 | 0.944 | 0.888 | 1.888 |

At the balanced time the attempt overestimates the singlet coincidences by the factor $(1+|S_0|^2)/(1-|S_0|^2)$, which is 16.8 here, and underestimates the triplet coincidences by the same factor. For identical packets the magnitude of the error reaches 1, the full range of a probability.

Since $\tilde P(X)=P(-X)$, the slip interchanges the singlet and triplet predictions at every tunnelling time. Probabilities are linear in the density operator, so a mixture with singlet weight $p$ and triplet weight $1-p$, prepared with the same packets, obeys (A14) with $X=(1-2p)|S_0|^2$. Provided $RT|S_0|^2\neq0$, its coincidence probability determines $p$. Analysed with (W3), that probability returns $1-p$ in place of $p$, and a pure singlet is identified as a pure triplet.